# Forces and dipole of RPA on Kohn-Sham orbitals: Lagrangian, Z-vector and relaxed densities

For a bent BeH$_2$ molecule the PBE electron density gives a dipole moment with components $(\mu_y,\mu_z)=(-0.2774,\,-0.0025)\ e\,a_0$. Take the same PBE orbitals, evaluate the RPA total energy $E$ with them, repeat this in small uniform electric fields $\mathcal F$, and form $-dE/d\mathcal F$ by finite differences. The result is $(-0.2366,\,+0.0022)\ e\,a_0$. The large component has lost 15% of its PBE value and the small one has changed sign, although the only electron density in the calculation is the PBE one. For PBE itself the two definitions of the dipole agree, because the PBE energy is stationary in the orbitals. The RPA energy is evaluated with orbitals that make a different functional stationary, and its derivatives are governed by a density matrix that has to be constructed.

## 1. Conventions and the energy

Hartree atomic units are used. The system is a closed shell with real orbitals $\phi_p=\sum_\mu\chi_\mu C_{\mu p}$ in an atom-centred basis. Indices $i,j$ label the $n_o$ doubly occupied orbitals, $a,b$ the $n_v$ virtual ones, $p,q,r,s$ any orbital, and Greek indices basis functions. A matrix with orbital indices and the same letter with Greek indices are related by $X_{\mu\nu}=\sum_{pq}C_{\mu p}X_{pq}C_{\nu q}$ for densities and by $A_{pq}=\sum_{\mu\nu}C_{\mu p}A_{\mu\nu}C_{\nu q}$ for operators. The number $n_q$ is 1 for an occupied orbital and 0 for a virtual one. Two-electron integrals are $(pq|rs)=\iint\phi_p\phi_q(\mathbf r)\,|\mathbf r-\mathbf r'|^{-1}\phi_r\phi_s(\mathbf r')$. The spin-summed density matrix is $D_{\mu\nu}=2\sum_iC_{\mu i}C_{\nu i}$, and for a symmetric matrix $X$
$$J[X]_{\mu\nu}=\sum_{\lambda\sigma}(\mu\nu|\lambda\sigma)X_{\lambda\sigma},\qquad \mathcal K[X]_{\mu\nu}=\sum_{\lambda\sigma}(\mu\lambda|\nu\sigma)X_{\lambda\sigma}.$$

The reference is a generalized gradient approximation (GGA) on a quadrature grid with points $g$ and weights $w_g$. Any symmetric $X$ defines four fields, $\rho^X_0=\sum X_{\mu\nu}\chi_\mu\chi_\nu$ and $\rho^X_k=\partial_k\rho^X_0$ for the three Cartesian directions $k$; the indices $x,y$ run over these four. With $E_{xc}=\sum_gw_g\,e(\rho^D_0,\dots,\rho^D_3)$, $v_x=\partial e/\partial\rho_x$ and $f_{xy}=\partial^2e/\partial\rho_x\partial\rho_y$, the potential matrix $v_{xc}[D]=\partial E_{xc}/\partial D$ obeys, because $\rho^X_x$ is linear in $X$,
$$\operatorname{tr}(X\,v_{xc}[D])=\sum_gw_g\sum_xv_x\,\rho^X_x .$$
The Kohn-Sham (KS) matrix is $F=h+J[D]+v_{xc}[D]$. Its first-order change under $D\to D+\delta D$ is $H[\delta D]$, where
$$\operatorname{tr}(X\,H[Y])=\operatorname{tr}(X\,J[Y])+\sum_gw_g\sum_{xy}\rho^X_x\,f_{xy}\,\rho^Y_y=\operatorname{tr}(Y\,H[X]).$$
The last equality holds because $(\mu\nu|\lambda\sigma)=(\lambda\sigma|\mu\nu)$ and $f_{xy}=f_{yx}$. The symbol $(pq|f_{xc}|rs)$ denotes the grid sum with the orbital products $\phi_p\phi_q$ and $\phi_r\phi_s$ and their gradients in place of $\rho^X_x$ and $\rho^Y_y$.

The energy is $E=E_{\rm EXX}+E_c$. The first part is the Hartree-Fock expression evaluated with the KS determinant,
$$E_{\rm EXX}=V_{nn}+\operatorname{tr}(Dh)+\tfrac12\operatorname{tr}\big(D\,(J[D]-\tfrac12\mathcal K[D])\big),\qquad \frac{\partial E_{\rm EXX}}{\partial D}=F^{\rm HF}=h+J[D]-\tfrac12\mathcal K[D].$$
The second part is the direct RPA correlation energy $E_c=\tfrac12\big(\sum_n\omega_n-\operatorname{tr}A\big)$, where $\omega_n$ are the positive roots of $AX+BY=\omega X$, $BX+AY=-\omega Y$. For spin-conserving pairs $(ia\sigma)$, $A_{ia\sigma,jb\tau}=\delta_{\sigma\tau}\Delta_{ia,jb}+K_{ia,jb}$ and $B_{ia\sigma,jb\tau}=K_{ia,jb}$, with $K_{ia,jb}=(ia|jb)$ and, for canonical orbitals, $\Delta_{ia,jb}=\delta_{ij}\delta_{ab}(\varepsilon_a-\varepsilon_i)$. The Coulomb coupling in spin space is the $2\times2$ matrix of ones, with eigenvalue 2 on $(\alpha+\beta)/\sqrt2$ and 0 on $(\alpha-\beta)/\sqrt2$. The singlet block therefore has $A=\Delta+2K$, $B=2K$. The other block has $A=\Delta$, $B=0$, so its roots add up to $\operatorname{tr}\Delta$ and cancel against its part of $\operatorname{tr}A$; spin-flip pairs carry no charge density and cancel in the same way. Only the singlet block is kept below, with
$$A-B=\Delta,\qquad A+B=\Delta+4K .$$
$E_{xc}$ does not occur in $E$. The functional enters through the condition that fixes the orbitals and through $\Delta$.

The example throughout is RPA@PBE/6-31G for BeH$_2$ with all electrons correlated: Be at the origin, H1 on the positive $z$ axis at 2.45 bohr, H2 at 2.60 bohr in the $yz$ plane at positive $y$, bond angle $160^\circ$. The distortion is chosen so that no in-plane component vanishes by symmetry. There are 13 basis functions, $n_o=3$, $n_v=10$ and 30 pairs. The grid is of Becke type, 50 radial and up to 194 angular points per atom, 19711 points with non-zero weight. The KS equations were solved by Newton steps on $F_{ai}=0$. The occupied orbital energies are $-3.844789$, $-0.306855$ and $-0.267952\ E_h$, the lowest virtual one is $-0.058135\ E_h$, and $E=-15.751744-0.077249=-15.828993\ E_h$. Many digits are quoted where two routes to one number are compared; they describe this basis and this functional, not the molecule.

## 2. One occupied and one virtual orbital

Let two electrons live in a fixed orthonormal basis of two functions. Adding and subtracting the RPA equations gives $(A+B)(X+Y)=\omega(X-Y)$ and $(A-B)(X-Y)=\omega(X+Y)$, so that for one pair $\omega^2=\Delta(\Delta+4K)$ and
$$E_c=\tfrac12\Big[\sqrt{\Delta(\Delta+4K)}-\Delta-2K\Big].$$
With $P_+=\sqrt{\Delta/(\Delta+4K)}$ the partial derivatives are
$$G^K=\frac{\partial E_c}{\partial K}=\frac{\Delta}{\omega}-1=P_+-1,\qquad G^\Delta=\frac{\partial E_c}{\partial\Delta}=\frac{\Delta+(\Delta+4K)}{4\omega}-\frac12=\tfrac14\big(P_++P_+^{-1}-2\big).$$

The orbitals have one degree of freedom, $\phi_i\to\phi_i+\theta\phi_a$, $\phi_a\to\phi_a-\theta\phi_i$ to first order. Add a perturbation $\xi\,r$ to $h$, where $r$ is a one-electron operator. The angle follows from $F_{ai}(\theta,\xi)=0$, whose total derivative vanishes, so $d\theta/d\xi=-\partial_\xi F_{ai}/\partial_\theta F_{ai}$ and
$$\frac{dE}{d\xi}=\partial_\xi E+\partial_\theta E\,\frac{d\theta}{d\xi}=\partial_\xi E+2Z\,\partial_\xi F_{ai},\qquad Z=-\frac{\partial_\theta E}{2\,\partial_\theta F_{ai}}.$$
The number $Z$ does not depend on the perturbation. It is the value that makes $L=E+2ZF_{ai}$ stationary in $\theta$, and the derivative above is $\partial_\xi L$.

All four partial derivatives are elementary. The rotation changes $\langle\phi_a|F|\phi_i\rangle$ through bra and ket by $\theta(\varepsilon_a-\varepsilon_i)$, and through the density $\rho=2\phi_i^2$, which changes by $4\theta\phi_i\phi_a$:
$$\partial_\theta F_{ai}=\Delta+4K+4(ai|f_{xc}|ai).$$
For $\partial_\theta E$ there are three sources. $E_{\rm EXX}$ gives $4F^{\rm HF}_{ai}$, since $\delta D$ has the elements $\delta D_{ai}=\delta D_{ia}=2\theta$. In $\Delta=F_{aa}-F_{ii}$ the bra and ket changes are proportional to $F_{ai}=0$, and the density change gives $4[(aa|ia)-(ii|ia)+(aa|f_{xc}|ia)-(ii|f_{xc}|ia)]$. In $K=(ia|ia)$ the product $\phi_i\phi_a$ changes by $\theta(\phi_a^2-\phi_i^2)$ and occurs twice, giving $2[(aa|ia)-(ii|ia)]$. The last two are multiplied by $G^\Delta$ and $G^K$. At fixed orbitals $\partial_\xi F_{pq}=r_{pq}$, hence
$$\frac{dE}{d\xi}=2r_{ii}+G^\Delta(r_{aa}-r_{ii})+2Z\,r_{ai}.$$
This is the trace of $r$ with the matrix that has $2-G^\Delta$ and $G^\Delta$ on the diagonal and $Z$ in both off-diagonal places. The factor 2 in $2ZF_{ai}$ is chosen for this reason.

Limit of weak coupling. With $x=4K/\Delta\ll1$, $\sqrt{1+x}=1+x/2-x^2/8+\dots$ gives $E_c\approx-K^2/\Delta$, whose derivatives are $-2K/\Delta$ and $K^2/\Delta^2$. The formulas give $G^K\approx-x/2=-2K/\Delta$ and, from $(1+x)^{-1/2}+(1+x)^{1/2}-2\approx(\tfrac38-\tfrac18)x^2$, $G^\Delta\approx x^2/16=K^2/\Delta^2$. Limit of a stationary energy: if $E$ is replaced by the KS energy, $\partial_\theta E=4F_{ai}=0$ and $G^\Delta$ is absent, so $Z=0$ and only $2r_{ii}$ is left.

## 3. Many pairs: an invariant form of $E_c$

Assume $\Delta>0$, that is, a finite gap. $K$ is positive semidefinite, since $u^TKu$ is twice the Coulomb self-energy of the charge distribution $\sum u_{ia}\phi_i\phi_a$. The two equations above combine to $N(X+Y)=\omega^2(X+Y)$ with $N=\Delta(\Delta+4K)$, and
$$N=\Delta^{1/2}M\Delta^{-1/2},\qquad M=\Delta^{1/2}(\Delta+4K)\Delta^{1/2}>0 .$$
The $\omega_n^2$ are the eigenvalues of the symmetric positive matrix $M$, so all roots are real and
$$E_c=\tfrac12\operatorname{tr}\big(M^{1/2}-\Delta\big)-\operatorname{tr}K .$$

Now define $\Delta$ through the full blocks of the KS matrix,
$$\Delta_{ia,jb}=\delta_{ij}F_{ab}-\delta_{ab}F_{ij},$$
which is the earlier diagonal matrix when the orbitals are canonical. Rotate the occupied orbitals by an orthogonal $u$ and the virtual ones by an orthogonal $w$. $D$ is unchanged, $F_{oo}\to u^TF_{oo}u$, $F_{vv}\to w^TF_{vv}w$, and with $O=u\otimes w$ both $\Delta\to O^T\Delta O$ and $K\to O^TKO$. All traces in $E_c$ are invariant, and $E_{\rm EXX}$ depends on $D$ alone. In this form $E$ is a function of the occupied subspace only, and the condition that the orbitals be canonical need not be imposed. In the example a random rotation by finite angles within both blocks changes $E$ by $7\times10^{-15}\ E_h$.

The trace form equals the adiabatic-connection frequency integral. Let $g=\Delta(\Delta^2+\omega^2)^{-1}$ and $\Pi=4g^{1/2}Kg^{1/2}$. Then $\det(1+\Pi)=\det(1+4gK)=\det(\Delta^2+\omega^2+4\Delta K)/\det(\Delta^2+\omega^2)=\det(N+\omega^2)/\det(\Delta^2+\omega^2)$. The integral $\int_0^\infty\ln\frac{\omega^2+a^2}{\omega^2+b^2}\,d\omega$ vanishes at $a=b$ and has the derivative $\int_0^\infty2a\,d\omega/(\omega^2+a^2)=\pi$ with respect to $a$, so it equals $\pi(a-b)$. Therefore $\frac1{2\pi}\int\ln\det(1+\Pi)\,d\omega=\tfrac12\operatorname{tr}(M^{1/2}-\Delta)$. Since $\int_0^\infty g\,d\omega=\tfrac\pi2\cdot1$, also $\frac1{2\pi}\int\operatorname{tr}\Pi\,d\omega=\operatorname{tr}K$, and
$$E_c=\frac1{2\pi}\int_0^\infty\operatorname{tr}\big[\ln(1+\Pi)-\Pi\big]\,d\omega .$$
Adaptive quadrature of this integral and the trace form both give $-0.07724872\ E_h$.

Limit of second order. With $\ln(1+\Pi)-\Pi\approx-\tfrac12\Pi^2$, canonical orbitals and $\int_0^\infty\frac{ab\,d\omega}{(a^2+\omega^2)(b^2+\omega^2)}=\frac{ab}{b^2-a^2}\frac\pi2\big(\frac1a-\frac1b\big)=\frac{\pi}{2(a+b)}$, one finds $E_c\approx-2\sum(ia|jb)^2/(\Delta_{ia}+\Delta_{jb})$. This is the direct second-order energy, and for one pair it is $-K^2/\Delta$ as before.

## 4. Derivatives with respect to $\Delta$ and $K$

For a power, the cyclic property of the trace gives $d\operatorname{tr}N^m=m\operatorname{tr}(N^{m-1}dN)$. The square root is analytic on the positive spectrum of $N$, where after scaling by a large enough constant $c$ it has a convergent series in $1-N/c$, so $d\operatorname{tr}N^{1/2}=\tfrac12\operatorname{tr}(N^{-1/2}dN)$. No eigenvector is differentiated, and degenerate $\omega_n$ need no special treatment. Insert $dN=d\Delta\,(\Delta+4K)+\Delta\,(d\Delta+4\,dK)$ and $N^{-1/2}=\Delta^{1/2}M^{-1/2}\Delta^{-1/2}$. The two products that appear are
$$P_+=N^{-1/2}\Delta=\Delta^{1/2}M^{-1/2}\Delta^{1/2},$$
$$P_-=(\Delta+4K)N^{-1/2}=\Delta^{-1/2}M\Delta^{-1/2}\,\Delta^{1/2}M^{-1/2}\Delta^{-1/2}=\Delta^{-1/2}M^{1/2}\Delta^{-1/2}.$$
Both are symmetric and positive, and $P_+P_-=1$. Then
$$dE_c=\tfrac14\operatorname{tr}(P_-d\Delta)+\tfrac14\operatorname{tr}\big(P_+(d\Delta+4dK)\big)-\tfrac12\operatorname{tr}d\Delta-\operatorname{tr}dK=\operatorname{tr}(G^\Delta d\Delta)+\operatorname{tr}(G^KdK),$$
$$G^K=P_+-1,\qquad G^\Delta=\tfrac14(P_++P_--2)=\tfrac14\big(P_+^{1/2}-P_+^{-1/2}\big)^2\ge0 .$$
For one pair $M=\omega^2$ and $P_+=\Delta/\omega$, the result of Section 2.

$G^\Delta$ has a simple meaning. Let $M=t\,\Omega^2t^T$ with orthogonal $t$ and diagonal $\Omega$. The matrices $X+Y=\Delta^{1/2}t\,\Omega^{-1/2}$ and $X-Y=\Delta^{-1/2}t\,\Omega^{1/2}$ solve $\Delta(X-Y)=(X+Y)\Omega$ and, because $(\Delta+4K)\Delta^{1/2}=\Delta^{-1/2}M$, also $(\Delta+4K)(X+Y)=(X-Y)\Omega$. They obey $(X+Y)(X-Y)^T=1$, $(X+Y)(X+Y)^T=P_+$ and $(X-Y)(X-Y)^T=P_-$. Writing $Y$ as half the difference of the two gives $YY^T=\tfrac14(P_++P_--1-1)=G^\Delta$.

Insert the block form of $\Delta$:
$$\operatorname{tr}(G^\Delta d\Delta)=\sum_{iab}G^\Delta_{ia,ib}\,dF_{ab}-\sum_{ija}G^\Delta_{ia,ja}\,dF_{ij}=\sum_{pq}T_{pq}\,dF_{pq},$$
$$T_{ab}=\sum_iG^\Delta_{ia,ib},\qquad T_{ij}=-\sum_aG^\Delta_{ia,ja},\qquad T_{ai}=T_{ia}=0 .$$
$T$ is the unrelaxed difference density. It is symmetric, its virtual block is positive and its occupied block negative semidefinite, and the traces of the blocks are $\pm\operatorname{tr}G^\Delta$, so $\operatorname{tr}T=0$. It multiplies the same spatial matrix $h$ as $D$ and is in the same spin-summed normalization. In the example $T_{ii}=-0.00041,\,-0.06659,\,-0.04955$, which add to $-0.11655$, and $\operatorname{tr}T_{vv}=+0.11655$.

## 5. The Lagrangian

The orbitals are fixed, up to the rotations that leave $E$ unchanged, by $F_{ai}=0$ and $S_{pq}=\delta_{pq}$, where $S_{pq}=\sum C_{\mu p}S_{\mu\nu}C_{\nu q}$. Of the $n^2$ coefficients, $n=n_o+n_v$, orthonormality removes $n(n+1)/2$ and $F_{ai}=0$ removes $n_on_v$. What remains is $n(n-1)/2-n_on_v=n_o(n_o-1)/2+n_v(n_v-1)/2$, the number of rotations within the two blocks. One multiplier is attached to each condition:
$$L(C,Z,W;\xi)=E(C;\xi)+2\sum_{ai}Z_{ai}F_{ai}-\sum_{pq}W_{pq}\,(S_{pq}-\delta_{pq}).$$
$W$ is symmetric because $S$ is. $Z$ is extended to a symmetric matrix by $Z_{ia}=Z_{ai}$ with zero diagonal blocks, so that $2\sum_{ai}Z_{ai}F_{ai}=\sum_{pq}Z_{pq}F_{pq}$. For coefficients that are not orthonormal, $E$ is defined by the same formulas, $D=2C_oC_o^T$ and the block form of $\Delta$; another extension would change $W$ and the explicit derivative together and leave their sum alone.

Along any smooth path $C(\xi)$ that satisfies the conditions, $L=E$ for every fixed $Z$ and $W$. Thus $dE/d\xi=\partial_\xi L+(\partial L/\partial C)\cdot dC/d\xi$. If $Z$ and $W$ are chosen so that $\partial L/\partial C=0$ at the reference point, then $dE/d\xi=\partial_\xi L$ and the orbital response $dC/d\xi$ is never needed.

Parametrize the variation by $C\to C(1+U)$ with a general $n\times n$ matrix, $\delta\phi_q=\sum_p\phi_pU_{pq}$, and define $Q$ by $\delta\big(E+\sum ZF\big)=\sum_{pq}Q_{pq}U_{pq}$. At the reference $S_{pq}=\delta_{pq}$, so $\delta S_{pq}=U_{pq}+U_{qp}$ and the last term of $L$ varies by $-2\sum W_{pq}U_{pq}$. Stationarity means
$$Q_{pq}=2W_{pq}\quad\text{for all }p,q .$$
Since $W$ is symmetric and otherwise free, this splits into the condition $Q=Q^T$, which has to fix $Z$, and the definition $W=Q/2$.

The density varies by $\delta D_{\mu\nu}=2\sum_{pi}U_{pi}(C_{\mu p}C_{\nu i}+C_{\mu i}C_{\nu p})$, so for any symmetric operator $A$
$$\operatorname{tr}(A\,\delta D)=4\sum_{pi}U_{pi}A_{pi}.$$
There are four contributions to $Q$. By Section 4, the terms that contain $\delta F$ combine into $\sum P_{rs}\,\delta F_{rs}$ with
$$P=T+Z .$$

First, $\delta E_{\rm EXX}=\operatorname{tr}(F^{\rm HF}\delta D)$ gives $4F^{\rm HF}_{pq}n_q$.

Second, bra and ket of $F_{rs}$ change by $\sum_p(U_{pr}F_{ps}+F_{rp}U_{ps})$. Contracted with the symmetric $P$, both terms equal $\sum_{pq}U_{pq}(FP)_{pq}$. The reference orbitals may be taken canonical, $F_{pq}=\varepsilon_p\delta_{pq}$, which gives $2\varepsilon_pP_{pq}$.

Third, the operator $F$ changes by $H[\delta D]$. The symmetry of $H$ moves it onto $P$: $\operatorname{tr}(PH[\delta D])=\operatorname{tr}(\delta D\,H[P])$, which gives $4H[P]_{pq}n_q$.

Fourth, $\delta(ia|jb)=\sum_p[U_{pi}(pa|jb)+U_{pa}(ip|jb)+U_{pj}(ia|pb)+U_{pb}(ia|jp)]$. Because $G^K_{ia,jb}=G^K_{jb,ia}$, the third and fourth terms repeat the first and second after relabelling, so the contribution is
$$Q^\Gamma_{pi}=2\sum_{ajb}G^K_{ia,jb}\,(pa|jb),\qquad Q^\Gamma_{pa}=2\sum_{ijb}G^K_{ia,jb}\,(ip|jb).$$
Together,
$$Q_{pq}=4F^{\rm HF}_{pq}\,n_q+2\varepsilon_pP_{pq}+4H[P]_{pq}\,n_q+Q^\Gamma_{pq}.$$

## 6. The diagonal blocks need no equation

Take $U$ antisymmetric and confined to the occupied block. Then $\delta E=0$ by the invariance of Section 3. Also $\delta D=0$, since $U_{ji}+U_{ij}=0$, and $\delta F_{ai}=\sum_jF_{aj}U_{ji}=0$. Hence $\sum_{i<j}(Q_{ij}-Q_{ji})U_{ij}=0$ for all such $U$, and $Q_{ij}=Q_{ji}$ for any $Z$. The same argument with $\delta F_{ai}=\sum_bU_{ba}F_{bi}=0$ gives $Q_{ab}=Q_{ba}$. As $F^{\rm HF}$ and $H[P]$ are symmetric, what remains of these statements is the identity
$$2(\varepsilon_p-\varepsilon_q)\,T_{pq}+Q^\Gamma_{pq}-Q^\Gamma_{qp}=0,\qquad p,q\ \text{both occupied or both virtual}.$$
In the example the largest $|Q^\Gamma_{pq}-Q^\Gamma_{qp}|$ in these blocks is $2.1\times10^{-2}\ E_h$ and the largest value of the left side is $2\times10^{-15}\ E_h$.

The identity connects with a formulation that builds $\Delta$ from the orbital energies alone. There the conditions $F_{ij}=0$ and $F_{ab}=0$ for unequal indices need multipliers $z_{pq}$, which take the place of the off-diagonal $T_{pq}$ in $P$, and symmetry of $Q$ determines them as $z_{pq}=-(Q^\Gamma_{pq}-Q^\Gamma_{qp})/[2(\varepsilon_p-\varepsilon_q)]$. By the identity this is $T_{pq}$.

Limit of degenerate orbitals. At $\varepsilon_p=\varepsilon_q$ the quotient is $0/0$, while $T_{pq}$ from $G^\Delta$ contains no such denominator. Linear BeH$_2$ with both bonds at 2.5 bohr has degenerate virtual $\pi$ orbitals, with a computed splitting of zero. The final gradient formula of Section 9 gives $dE/dz_{\rm H1}=-0.0094900\ E_h/$bohr there, and a central difference with step 0.001 bohr gives the same seven decimals. Between the two partners of a $\pi$ pair $T_{pq}$ vanishes by symmetry, so the example shows that the formula stays defined at a degeneracy but does not test a nonzero limit of the quotient.

The Lagrangian and its orbital derivative $Q$ are now in place, and the occupied and virtual diagonal blocks of $Q$ are symmetric for any $Z$. It remains to determine $Z$ from $Q_{ai}=Q_{ia}$, obtain $W=Q/2$, and evaluate the nuclear gradient and the dipole.
